# Threshold thickness for an undoped hole gas in GaN on AlN, part 2

An undoped GaN layer ($0<x<t$) lies on thick metal-polar AlN ($x<0$), with its free surface at $x=t$. We ask when holes gather at the interface, and how many.

The interface carries fixed charge $-\sigma$ per area, for GaN fully strained to AlN. Surface states pin the Fermi level $E_F$ at $\varphi_n$ below the GaN conduction edge, hence $\varphi_v=E_g-\varphi_n$ above the valence edge $E_V$, where $E_g$ is the gap. The hole potential energy is $U=E_F-E_V$. At zero temperature a hole level $E$ on this scale is occupied if $E<0$. Within one material $U=eV+\text{constant}$, with $V$ the electrostatic potential.

The absolute permittivities are $\varepsilon_G$ (GaN) and $\varepsilon_A$ (AlN), locally $\varepsilon(x)$; the axial hole masses are $m_G$ and $m_A$. A hole gains potential energy $\Delta E_V$ on entering AlN. Assumption 5: the holes form one parabolic band and interact through their mean electrostatic field.

Lemma 1 used the jump condition

$$\varepsilon_G V'(0^+)-\varepsilon_A V'(0^-)=\sigma .$$

For field-free AlN,

$$F=\frac{\sigma}{\varepsilon_G},\quad \ell=\left(\frac{\hbar^2}{2m_GeF}\right)^{1/3},\quad E_1=\varepsilon_1eF\ell,\quad t_0=\frac{\varphi_v}{eF}.$$

$E_1$ is the lowest hole level above $U(0^+)$. Its Airy state $\psi$ is ${\rm Ai}(x/\ell-\varepsilon_1)$ in GaN and decays as $e^{\kappa x}$ in AlN, with $\kappa^2=2m_A(\Delta E_V-E_1)/\hbar^2$. It is bound only if $\Delta E_V>\Delta E_V^{\min}=1.019\,eF\ell$.

**Theorem.** In equilibrium, for $t\gg\ell$ and a bound level, a hole gas is absent for $t<t_{\rm th}$ and present for $t>t_{\rm th}$, where

$$\boxed{\,t_{\rm th}=\frac{\varphi_v+E_1}{eF}=\frac{\varepsilon_G(E_g-\varphi_n+E_1)}{e\sigma}\,}$$

Without holes the level lies at $eF(t_{\rm th}-t)$. With $p$ holes per area, a fraction $C(x)$ of them below $x$, the hole energy rises by

$$\delta U(x)=e^2p\int_x^t\frac{C(s)}{\varepsilon(s)}\,ds\;\ge 0 .$$

**Example.** $\sigma=8.0$ µC/cm², $E_g=3.5$ eV, $\varphi_n=0.8$ eV, $\varphi_v=2.7$ eV, $\Delta E_V=0.7$ eV; relative permittivities 10 (GaN) and 9 (AlN); $m_G=2\,m_0$, $m_A=3\,m_0$, with $m_0$ the free-electron mass. These give $F=9.04$ MV/cm ($eF=0.904$ eV/nm), $\ell=0.276$ nm, $\varepsilon_1=1.606$, $E_1=0.401$ eV, $t_0=2.99$ nm and $t_{\rm th}=3.43$ nm. One monolayer is 0.26 nm.

### Proposition 1: growth of the gas just above threshold

*At zero temperature, to first order in $t-t_{\rm th}$,*

$$p=\frac{eF\,(t-t_{\rm th})}{1/D+S},\qquad S=e^2\int_{-\infty}^{t}\frac{C^2}{\varepsilon}\,dx,\qquad D=\frac{m_\parallel}{\pi\hbar^2},$$

*where $m_\parallel$ is the in-plane mass, $D$ is the density of states with two spin directions, and $C$ is formed with the Airy state at threshold.*

**Proof.** For small $p$ the level shifts by the mean of $\delta U$ in the unperturbed state. Since $|\psi|^2=C'$,

$$\int C'(x)\,e^2p\int_x^t\frac{C(s)}{\varepsilon(s)}\,ds\,dx
=e^2p\int\frac{C(s)}{\varepsilon(s)}\left[\int_{-\infty}^{s}C'(x)\,dx\right]ds=pS .$$

The order of integration was exchanged, and the bracket equals $C(s)$. The level therefore lies at $E=-eF(t-t_{\rm th})+pS$. A two-dimensional band filled from $E$ up to the Fermi level holds $p=-DE$ holes. Inserting $E$ gives $p/D=eF(t-t_{\rm th})-pS$, and solving for $p$ gives the result. $\square$

For $m_\parallel=1.5\,m_0$ the slope is $1.56\times10^{13}$ cm⁻² per nanometre. At 0.05 nm above threshold this predicts $7.8\times10^{11}$ cm⁻². A self-consistent solution of the Schrödinger and Poisson equations at 10 K gives $7.76\times10^{11}$ cm⁻² on a 0.01 nm grid and about $7.75\times10^{11}$ cm⁻² when the grid is refined. At zero temperature it gives $7.70\times10^{11}$ cm⁻², about 1% below the first-order value.

The denominator is $0.904/0.156=5.8$ eV nm², of which $1/D=0.16$ eV nm² is a small part. The growth is thus governed by the capacitance between gas and surface, and the in-plane mass matters little.

Gauss's law also shows where the holes come from. With $p$ holes present, the net surface charge falls from $\sigma$ to $\sigma-ep$. For each hole, one valence electron has moved into a surface state. No acceptor atoms are needed.

### Thick layers

Outside the gas the hole energy $U$ has the constant slope $eF'$, with $F'=(\sigma-ep)/\varepsilon_G$. Continue this straight line back to $x=0$ and call its value there $U^*$. Then $\varphi_v=U^*+eF't$, and therefore

$$p=\frac{\sigma}{e}-\frac{\varepsilon_G(\varphi_v-U^*)}{e^2t}.$$

The value $U^*$ is set by the gas and changes only slowly with $t$. In very thick layers at finite temperature the thermal tail of the gas makes it rise like $2kT\ln t$, about 0.12 eV per decade at 300 K. Hence $U^*/t\to0$ and $p$ tends to $\sigma/e$. Setting $U^*=0$, which treats the gas as a thin sheet with its band edge at the Fermi level, gives the sheet law

$$p\simeq\frac{\sigma}{e}\left(1-\frac{t_0}{t}\right).$$

Here $\sigma/e=4.99\times10^{13}$ cm⁻². At 13 nm the law gives $4.99\times(1-2.99/13)=3.85$ in units of $10^{13}$ cm⁻². The self-consistent densities of the lowest subband at 300 K, in the same units, are:

| $t$ (nm) | self-consistent | sheet law |
|---|---|---|
| 5 | 1.67 | 2.01 |
| 8 | 2.97 | 3.13 |
| 13 | 3.78 | 3.85 |

Relative to the self-consistent density, the sheet law is too high by 20%, 5% and 2%. Its error is largest near threshold because it places the onset at $t_0$ and omits the confinement energy.

### Proposition 2: field lines that end in the AlN

*Let a part $\sigma_b$ of the interface charge be balanced by positive charge in or behind the AlN. Then, neglecting the tilt of the AlN potential within the short hole tail, the threshold formula holds with*

$$F=\frac{\sigma-\sigma_b}{\varepsilon_G}.$$

*For an insulating buffer of thickness $L$, with the Fermi level held $\varphi_b$ above the AlN valence edge at its back,*

$$\sigma_b=\frac{\varepsilon_A(\varphi_b+E_1-\Delta E_V)}{eL}.$$

*For a thick buffer with $N_D$ ionizable donors per volume and a Fermi level $\varphi_{\rm bulk}$ above the valence edge in its neutral part,*

$$\sigma_b=\sqrt{2\varepsilon_AN_D\,(\varphi_{\rm bulk}+E_1-\Delta E_V)} ,$$

*with energies in joules.*

**Proof.** Let $F_A=-V'(0^-)$ be the field in AlN that points up to the interface. The jump condition of Lemma 1 becomes $\varepsilon_GF+\varepsilon_AF_A=\sigma$, so $\sigma_b=\varepsilon_AF_A$. At threshold $U(0^+)=-E_1$, and on the AlN side $U(0^-)=\Delta E_V-E_1$.

In the insulating buffer the hole energy changes linearly from this value to $\varphi_b$ over the length $L$. This gives $eF_AL=\varphi_b+E_1-\Delta E_V$ and the first formula.

In the doped buffer, donors are ionized over a width $w$. The field grows linearly from zero to $F_A=eN_Dw/\varepsilon_A$. The energy change is the area under this triangle times $e$,

$$\Psi=\frac{e^2N_Dw^2}{2\varepsilon_A}=\varphi_{\rm bulk}+E_1-\Delta E_V .$$

Then $w=\sqrt{2\varepsilon_A\Psi/(e^2N_D)}$, and $\sigma_b=eN_Dw=\sqrt{2\varepsilon_AN_D\Psi}$. $\square$

Here the offset does enter the electrostatics, but with a weight that vanishes as $1/L$ for the insulating buffer. For $L=500$ nm and $\varphi_b=3$ eV the energy change is $3+0.40-0.7=2.7$ eV, and the threshold becomes 3.45 nm, an increase of 0.5%. Donors matter more. For $N_D=10^{17}$ cm⁻³ and $\varphi_{\rm bulk}=5.9$ eV the depleted width is 236 nm, so

$$\sigma_b=1.602\times10^{-19}\times10^{23}\times236\times10^{-9}\ \text{C/m}^2=0.38\ \text{µC/cm}^2 .$$

This is almost 5% of $\sigma$, and the threshold rises to 3.59 nm.

### Temperature and equilibrium

At finite temperature $T$ the onset is gradual. With $k$ Boltzmann's constant, filling the band according to Fermi statistics gives

$$p=DkT\ln\!\left(1+e^{-E/kT}\right),\qquad E\simeq pS-eF(t-t_{\rm th}).$$

At $t=t_{\rm th}$ and 300 K the self-consistent density is $1.2\times10^{12}$ cm⁻². Doubling the density of states, as a rough allowance for a second hole band, raises it to $1.4\times10^{12}$ cm⁻². The increase is small because each added hole lifts the level through $S$.

The field of 9 MV/cm exceeds the breakdown field of thick GaN, roughly 3 to 4 MV/cm. The total drop across the layer at threshold is nevertheless $\varphi_v+E_1=3.10$ eV, less than the gap of 3.5 eV. A carrier that crosses the layer once cannot gain enough energy from the field to create an electron–hole pair. This argument covers the unbiased layer and says nothing about a device under voltage.

Equilibrium requires electrons to pass from the interface to the surface. Let $u=E_F-E_V$ along the path. A two-band estimate of the decay constant in the gap is

$$\kappa_t(u)=\sqrt{\frac{2m_t}{\hbar^2}\,\frac{u(E_g-u)}{E_g}} ,$$

which vanishes at both band edges. Since $dx=du/(eF)$, the tunnelling exponent is $(2/eF)\int_0^{\varphi_v}\kappa_t\,du$. With an assumed mass $m_t=0.2\,m_0$ it is 10.8. Taking $h/E_1\approx1.0\times10^{-14}$ s as the time between attempts gives $1.0\times10^{-14}\,e^{10.8}\approx5\times10^{-10}$ s. The prefactor and mass are rough. With the heavy axial hole mass $2\,m_0$ in place of $m_t$, the exponent would be 34 and the time several seconds. Either value supports a common Fermi level near threshold. In thicker layers the path is longer and the gas weakens the field. At 13 nm the field outside the gas is $9.04\times(1-3.78/4.99)\approx2.2$ MV/cm. The exponent, which scales as the inverse field, is then about 44, and the time is of order $10^5$ s. This time is very uncertain: $m_t=0.15\,m_0$ gives minutes, $0.25\,m_0$ about a year, and a heavy mass stops tunnelling altogether. The field is also stronger while the gas is still forming. For $m_t=0.2\,m_0$, roughly 80% of the final density is reached before the time exceeds one second. The estimate therefore cannot decide whether tunnelling alone completes the equilibrium. The densities quoted for such layers assume that equilibrium is reached, by tunnelling or through defects, light or the high temperature during growth.

### The model beside real layers

Metal-polar GaN layers of roughly ten nanometres on AlN are known to hold several $10^{13}$ holes per cm² without acceptor doping. The model's $3.8\times10^{13}$ cm⁻² at 13 nm is of that size. The polarization charge, permittivities and masses used here are typical but rough. The gap of strained GaN is probably somewhat larger than the 3.5 eV used, because compression widens it, and the pinning energy depends on how the surface is prepared. A change of $\varphi_v$ by 0.3 eV in either direction, with the field fixed, moves the threshold to 3.10 or 3.76 nm. The real range may be wider. A pinning 0.8 eV below the conduction edge is typical of n-type surfaces, whereas here the surface states must give up nearly $5\times10^{13}$ electrons per cm², and the Fermi level may then lie nearer mid-gap. For $\varphi_v=1.9$ eV the threshold is 2.55 nm and the density at 13 nm is $4.1\times10^{13}$ cm⁻². The assumption of full strain can also fail. GaN is compressed by about 2.4% on relaxed AlN, and a layer that relaxes loses the piezoelectric part of $\sigma$. If the charge falls to 5 µC/cm², the threshold rises to 5.3 nm.

The theorem, Proposition 1 and the table hold for the mean field of assumption 5. Exchange and correlation lower the hole level by an amount that grows roughly like $\sqrt p$, which outweighs $pS$ at the lowest densities. At $7.8\times10^{11}$ cm⁻² the exchange shift of an ideal two-dimensional gas is $-0.020$ eV, against $pS=0.044$ eV. A rough local-density estimate moves the onset only about 0.02 nm thinner, but it makes the onset abrupt and about doubles the density 0.05 nm above $t_{\rm th}$. It raises the table values to about 1.8, 3.1 and 3.8 and reduces the excess of the sheet law to about 12%, 2% and 0.5%.

The effective-mass treatment is also at its limit, because $\ell=0.276$ nm is about one monolayer. Its share of the threshold is $\varepsilon_1\ell=0.44$ nm. Halving the GaN mass changes the result only to 3.48 nm, but this tests the parameter and not the approximation itself. For the pinning assumed, the threshold should therefore be read as about 3.4 nm, uncertain by at least a monolayer. A pinning nearer mid-gap would lower it by three or four monolayers.

The theorem ceases to apply if the offset is below $\Delta E_V^{\min}$, if the surface states cannot bring the net surface charge to $\sigma$ at a fixed Fermi level, or if donors in the GaN balance much of the interface charge. For a coherent layer that has reached equilibrium, with a pinned surface and little charge in the AlN, a design thickness well above $t_{\rm th}$ gives a density near the sheet law. Just above $t_{\rm th}$ and at low temperature, one added monolayer changes the density by about $0.26\times1.56\times10^{13}\approx4\times10^{12}$ cm⁻², so thickness control matters most there. The numerical output lists the main values used here.

## Table of computed values

```
Interface charge magnitude: 8.0 uC/cm2
Same as number density: 4.993e+13 cm^-2
GaN gap: 3.50 eV
Surface pinning below conduction edge: 0.80 eV
Surface E_F above valence edge: 2.70 eV
Valence offset: 0.70 eV
Relative permittivity GaN: 10.0
Relative permittivity AlN: 9.0
c-axis hole mass GaN: 2.0 m0
c-axis hole mass AlN: 3.0 m0
In-plane hole mass: 1.5 m0
GaN field at threshold: 9.04 MV/cm
Airy length: 0.276 nm
Energy unit e F l: 0.2496 eV
Dimensionless level root: 1.6056
Confinement energy E1 (matching): 0.4008 eV
Confinement energy E1 (diagonalization): 0.4007 eV
E1 for infinite barrier: 0.5836 eV
Smallest offset that binds a hole: 0.254 eV
Classical threshold: 2.988 nm
Threshold with confinement: 3.432 nm
Threshold in monolayers of 0.26 nm: 13.2
Thickness if offset is wrongly subtracted: 2.214 nm
Threshold, offset 0.5 eV: 3.393 nm
Threshold, offset 0.9 eV: 3.456 nm
Hole density 0.05 nm above threshold, 10 K: 7.76e+11 cm^-2
Initial slope dp/dt: 1.56e+13 cm^-2 per nm
t = 5 nm, 300 K: p = 1.67e+13 cm^-2, sheet law 2.01e+13 cm^-2
t = 8 nm, 300 K: p = 2.97e+13 cm^-2, sheet law 3.13e+13 cm^-2
t = 13 nm, 300 K: p = 3.78e+13 cm^-2, sheet law 3.85e+13 cm^-2
Threshold, 500 nm insulating AlN, back energy 3 eV: 3.449 nm
Threshold, AlN donors 1e17 cm^-3, bulk energy 5.9 eV: 3.591 nm
Donor depletion width in AlN: 236 nm
Threshold, charge reduced to 5 uC/cm2: 5.335 nm
Threshold, surface energy 0.3 eV lower: 3.100 nm
Threshold, surface energy 0.3 eV higher: 3.764 nm
Threshold, GaN c-axis mass 1.0 m0: 3.482 nm
Hole density at threshold, 300 K: 1.19e+12 cm^-2
Same, density of states doubled: 1.43e+12 cm^-2
Potential drop across GaN at threshold: 3.101 eV
Tunnelling exponent, mass 0.2 m0: 10.8
Rough interface-surface transfer time: 5e-10 s
```
